# Why smoothing along the line defeats white-floor subtraction in roughness spectra: a numerical check

```python
# Result under test: smoothing a micrograph ALONG a line before edge detection
# turns the measured edge spectrum into |H|^2 (P_true + W). The noise W survives
# at low frequency but is strongly reduced where the "white floor" is read, so subtracting
# that floor leaves a bias. Without smoothing the subtraction works.
# H: filter transfer function; P_true: true edge spectrum (two-sided, nm^3);
# W: white detection-noise spectrum (nm^3). Variance = sum of spectrum / length.
import numpy as np
from scipy.ndimage import gaussian_filter1d
from scipy.signal import lfilter
from scipy.special import ndtr

rng = np.random.default_rng(20)
pixel, rows, images = 0.8, 1024, 80          # nm, rows per image, image count
sigma_true, corr_len = 0.8, 20.0             # nm, nm
width, base, step = 2.0, 5.0, 10.0           # nm, counts, counts
filter_rows, dose_gain = 1.0, 20.0
length = rows * pixel
x = (np.arange(32) - 15.5) * pixel           # pixel centres across the edge

freq = np.abs(np.fft.fftfreq(rows, pixel))
nyquist = 0.5 / pixel
high = freq >= 0.8 * nyquist
low = (freq > 0) & (freq < 0.05)
mid = (freq > 0.08) & (freq < 0.12)

# spectrum of a sampled edge with exponential correlation
a = np.exp(-pixel / corr_len)
P_true = pixel * sigma_true**2 * (1 - a**2) / (
    1 - 2 * a * np.cos(2 * np.pi * freq * pixel) + a**2)
P_true_zero = P_true[0]
P_box = P_true.copy()
P_box[0] = 0.0                               # the mean position is not roughness
var_true = P_box.sum() / length

# filter weights and transfer function
m = np.arange(-4, 5)
h = np.exp(-m**2 / (2 * filter_rows**2))
h /= h.sum()
H = (h[:, None] * np.cos(2 * np.pi * np.outer(m, freq) * pixel)).sum(0)
H2 = H**2

# periodic edges with fixed spectral amplitudes and random phases
half = rows // 2 + 1
coef = np.sqrt(P_box[:half] * rows / pixel) * np.exp(
    2j * np.pi * rng.random((images, half)))
coef[:, -1] = np.abs(coef[:, -1]) * rng.choice([-1, 1], images)
edges = np.fft.irfft(coef, rows, axis=1)
edges_smooth = gaussian_filter1d(edges, filter_rows, axis=1, mode="wrap")


def make_images(gain):
    mean = base + step * ndtr((x - edges[:, :, None]) / width)
    return rng.poisson(mean * gain) / gain


def locate(image, w):
    """Least-squares edge position in every row (damped Gauss-Newton)."""
    pos = np.zeros(len(image))
    active = np.arange(len(image))
    for _ in range(100):
        z = (x - pos[active, None]) / w
        slope = step * np.exp(-z * z / 2) / (np.sqrt(2 * np.pi) * w)
        resid = image[active] - base - step * ndtr(z)
        move = -0.7 * (resid * slope).sum(1) / (slope**2).sum(1)
        pos[active] = np.clip(pos[active] + move, -8, 8)
        active = active[np.abs(move) > 1e-3]
        if active.size == 0:
            break
    assert active.size <= 3
    return pos


def detect(stack, w=width):
    return np.array([locate(image, w) for image in stack])


def spectrum(signal):
    return (np.abs(np.fft.fft(signal, axis=1))**2).mean(0) * pixel / rows


def subtract_floor(P):
    floor = P[high].mean()
    return floor, (P[1:] - floor).sum() / length


def neighbour_corr(err):
    err = err - err.mean()
    return (err * np.roll(err, 1, axis=1)).mean() / (err**2).mean()


# derived formulas
noise_var = (base + step / 2) * 2 * np.sqrt(np.pi) * width * pixel / step**2
W = noise_var * pixel
bias_raw_formula = subtract_floor(P_box + W)[1] - var_true
bias_smooth_formula = subtract_floor(H2 * (P_box + W))[1] - var_true
corr_formula = (h[1:] * h[:-1]).sum() / (h**2).sum()

# low-dose images: no smoothing, along the line, across the line
stack = make_images(1.0)
raw = detect(stack)
smooth = detect(gaussian_filter1d(stack, filter_rows, axis=1, mode="wrap"))
across = detect(gaussian_filter1d(stack, 1.0, axis=2, mode="nearest"),
                np.hypot(width, pixel))
P_raw, P_smooth = spectrum(raw), spectrum(smooth)
E_raw, E_smooth = spectrum(raw - edges), spectrum(smooth - edges_smooth)
E_across = spectrum(across - edges)
floor_raw, var_raw = subtract_floor(P_raw)
floor_smooth, var_smooth = subtract_floor(P_smooth)
var_across = subtract_floor(spectrum(across))[1]
noise_measured = (raw - edges).var()
corr_raw = neighbour_corr(raw - edges)
corr_smooth = neighbour_corr(smooth - edges_smooth)

assert abs(noise_measured / noise_var - 1) < 0.2       # nonlinear detection
assert abs(E_raw[low].mean() / E_raw[high].mean() - 1) < 0.1
assert abs(E_across[low].mean() / E_across[high].mean() - 1) < 0.1
assert abs(E_smooth[low].mean() / (W * H2[low].mean()) - 1) < 0.1
assert E_smooth[high].mean() < 0.03 * W
assert abs(corr_raw) < 0.02 and abs(corr_smooth - corr_formula) < 0.03
assert abs(var_raw - var_true - bias_raw_formula) < 0.035
assert abs(var_across - var_true - bias_raw_formula) < 0.035
assert abs(var_smooth - var_true - bias_smooth_formula) < 0.025
assert var_smooth - var_true > 0.08

# middle frequencies: subtracted spectrum over true spectrum
mid_true = P_box[mid].mean()
mid_raw = (P_raw[mid].mean() - floor_raw) / mid_true
mid_smooth = (P_smooth[mid].mean() - floor_smooth) / mid_true
P_lin = H2 * (P_box + W)
mid_formula = (P_lin[mid].mean() - P_lin[high].mean()) / mid_true
assert abs(mid_raw - 1) < 0.35 and abs(mid_smooth - mid_formula) < 0.35

# repair: divide by |H|^2 only where it is not small, then subtract
keep = (freq > 0) & (freq <= 0.30)
ref = (freq >= 0.25) & (freq <= 0.30)
P_div = P_smooth / H2
var_repair = (P_div[keep] - P_div[ref].mean()).sum() / length
assert abs(var_repair - var_true) < 0.6 * abs(var_smooth - var_true)

# high dose: linear limit, and the error changes sign
stack = make_images(dose_gain)
raw_hi = detect(stack)
smooth_hi = detect(gaussian_filter1d(stack, filter_rows, axis=1, mode="wrap"))
W_hi = W / dose_gain
bias_raw_hi = subtract_floor(spectrum(raw_hi))[1] - var_true
bias_smooth_hi = subtract_floor(spectrum(smooth_hi))[1] - var_true
formula_raw_hi = subtract_floor(P_box + W_hi)[1] - var_true
formula_smooth_hi = subtract_floor(H2 * (P_box + W_hi))[1] - var_true
noise_ratio_hi = (raw_hi - edges).var() * dose_gain / noise_var
assert abs(noise_ratio_hi - 1) < 0.04
assert abs(bias_raw_hi - formula_raw_hi) < 0.005
assert abs(bias_smooth_hi - formula_smooth_hi) < 0.005
assert bias_smooth_hi < 0

# parts of the smoothed error, and the noise level at which they cancel
noise_left = W * (H2[1:] - H2[high].mean()).sum() / length
rough_lost = (P_box * (1 - H2)).sum() / length
rough_in_floor = (H2 * P_box)[high].mean() * (rows - 1) / length
break_even = np.sqrt(noise_var * (rough_lost + rough_in_floor) / noise_left)

# neglected: open record ends, natural scatter of one edge, beam-spot blur
k = np.arange(rows)
cov = sigma_true**2 * a**k
cov_end = sigma_true**2 * a**(rows - k)
P_open = pixel * np.fft.fft((1 - k / rows) * cov + k / rows * cov_end).real
innov = rng.standard_normal((1500, rows)) * sigma_true * np.sqrt(1 - a**2)
innov[:, 0] /= np.sqrt(1 - a**2)
records = lfilter([1.0], [1.0, -a], innov, axis=1)
assert abs(spectrum(records)[high].mean() / P_open[high].mean() - 1) < 0.03
scatter = np.sqrt(2 * (P_box**2).sum()) / length
assert abs(records.var(axis=1).std() / scatter - 1) < 0.12
spot = 1.0
spot_loss = (P_box * (1 - np.exp(-(2 * np.pi * freq * spot)**2))).sum() / length
bias_sim = var_smooth - var_true


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("pixel pitch", pixel, "nm")
show("rows per image", rows)
show("images averaged", images)
show("line length", length, "nm")
show("true roughness sigma, endless line", sigma_true, "nm")
show("correlation length", corr_len, "nm")
show("edge width parameter", width, "nm")
show("background", base, "counts")
show("step", step, "counts")
show("filter standard deviation", filter_rows, "rows")
show("Nyquist frequency", nyquist, "1/nm")
show("true spectrum at zero frequency", P_true_zero, "nm^3")
show("true variance in image", var_true, "nm^2")
show("noise sigma, formula", np.sqrt(noise_var), "nm")
show("noise variance, formula", noise_var, "nm^2")
show("noise variance, images", noise_measured, "nm^2")
show("white level W, formula", W, "nm^3")
show("frequency where true spectrum meets W", freq[:half][P_true[:half] < W][0], "1/nm", 3)
show("filter half-power frequency", freq[:half][H2[:half] < 0.5][0], "1/nm", 3)
show("sum of squared weights", (h**2).sum())
show("mean |H|^2 in floor band", H2[high].mean(), "", 3)
show("|H|^2 at Nyquist", H2[rows // 2], "", 3)
show("error spectrum f<0.05/nm, unsmoothed", E_raw[low].mean(), "nm^3", 3)
show("error spectrum floor band, unsmoothed", E_raw[high].mean(), "nm^3", 3)
show("error spectrum f<0.05/nm, smoothed", E_smooth[low].mean(), "nm^3", 3)
show("error spectrum floor band, smoothed", E_smooth[high].mean(), "nm^3", 3)
show("error spectrum f<0.05/nm, across-line", E_across[low].mean(), "nm^3", 3)
show("error spectrum floor band, across-line", E_across[high].mean(), "nm^3", 3)
show("neighbour error correlation, unsmoothed", corr_raw, "", 2)
show("neighbour error correlation, smoothed", corr_smooth, "", 3)
show("neighbour error correlation, formula", corr_formula, "", 3)
show("floor read, unsmoothed", floor_raw, "nm^3", 3)
show("floor read, smoothed", floor_smooth, "nm^3", 3)
show("variance error, unsmoothed, images", var_raw - var_true, "nm^2", 3)
show("variance error, unsmoothed, formula", bias_raw_formula, "nm^2", 3)
show("variance error, smoothed, images", bias_sim, "nm^2", 3)
show("variance error, smoothed, formula", bias_smooth_formula, "nm^2", 3)
show("  surviving noise", noise_left, "nm^2", 3)
show("  lost roughness", rough_lost, "nm^2", 3)
show("  roughness inside floor", rough_in_floor, "nm^2", 2)
show("variance error, across-line, images", var_across - var_true, "nm^2", 3)
show("variance error, repaired, images", var_repair - var_true, "nm^2", 3)
show("3 sigma true", 3 * np.sqrt(var_true), "nm", 3)
show("3 sigma, no subtraction, unsmoothed", 3 * np.sqrt(P_raw[1:].sum() / length), "nm", 3)
show("3 sigma, subtracted, unsmoothed", 3 * np.sqrt(var_raw), "nm", 3)
show("3 sigma, subtracted, smoothed", 3 * np.sqrt(var_smooth), "nm", 3)
show("subtracted/true at 0.08-0.12/nm, unsmoothed", mid_raw, "", 3)
show("subtracted/true at 0.08-0.12/nm, smoothed", mid_smooth, "", 3)
show("subtracted/true at 0.08-0.12/nm, formula", mid_formula, "", 3)
show("break-even noise sigma", break_even, "nm", 3)
show("dose gain of second set", dose_gain)
show("high dose: noise variance images/formula", noise_ratio_hi)
show("high dose: smoothed variance error, images", bias_smooth_hi, "nm^2", 3)
show("high dose: smoothed variance error, formula", formula_smooth_hi, "nm^2", 3)
show("neglected: open ends add to floor", (P_open - P_true)[high].mean(), "nm^3", 2)
show("neglected: variance lost to 1 nm beam spot", spot_loss, "nm^2", 2)
show("neglected: variance scatter of one edge", scatter, "nm^2", 3)
show("edges for bias to equal scatter of mean", (scatter / bias_sim)**2, "", 2)
print("OK")
```

Printed output:

```
pixel pitch: 0.8 nm
rows per image: 1024
images averaged: 80
line length: 819.2 nm
true roughness sigma, endless line: 0.8 nm
correlation length: 20 nm
edge width parameter: 2 nm
background: 5 counts
step: 10 counts
filter standard deviation: 1 rows
Nyquist frequency: 0.625 1/nm
true spectrum at zero frequency: 25.6 nm^3
true variance in image: 0.6087 nm^2
noise sigma, formula: 0.7531 nm
noise variance, formula: 0.5672 nm^2
noise variance, images: 0.6237 nm^2
white level W, formula: 0.4537 nm^3
frequency where true spectrum meets W: 0.0598 1/nm
filter half-power frequency: 0.166 1/nm
sum of squared weights: 0.2821
mean |H|^2 in floor band: 0.000627
|H|^2 at Nyquist: 0.000207
error spectrum f<0.05/nm, unsmoothed: 0.486 nm^3
error spectrum floor band, unsmoothed: 0.503 nm^3
error spectrum f<0.05/nm, smoothed: 0.445 nm^3
error spectrum floor band, smoothed: 0.0005 nm^3
error spectrum f<0.05/nm, across-line: 0.485 nm^3
error spectrum floor band, across-line: 0.501 nm^3
neighbour error correlation, unsmoothed: -0.0079
neighbour error correlation, smoothed: 0.772
neighbour error correlation, formula: 0.779
floor read, unsmoothed: 0.511 nm^3
floor read, smoothed: 0.000507 nm^3
variance error, unsmoothed, images: -0.0197 nm^2
variance error, unsmoothed, formula: -0.0132 nm^2
variance error, smoothed, images: 0.128 nm^2
variance error, smoothed, formula: 0.132 nm^2
  surviving noise: 0.159 nm^2
  lost roughness: 0.0267 nm^2
  roughness inside floor: 8.5e-06 nm^2
variance error, across-line, images: -0.0202 nm^2
variance error, repaired, images: -0.0383 nm^2
3 sigma true: 2.34 nm
3 sigma, no subtraction, unsmoothed: 3.32 nm
3 sigma, subtracted, unsmoothed: 2.3 nm
3 sigma, subtracted, smoothed: 2.58 nm
subtracted/true at 0.08-0.12/nm, unsmoothed: 0.865
subtracted/true at 0.08-0.12/nm, smoothed: 2.83
subtracted/true at 0.08-0.12/nm, formula: 2.84
break-even noise sigma: 0.308 nm
dose gain of second set: 20
high dose: noise variance images/formula: 1.002
high dose: smoothed variance error, images: -0.0194 nm^2
high dose: smoothed variance error, formula: -0.0187 nm^2
neglected: open ends add to floor: 0.00026 nm^3
neglected: variance lost to 1 nm beam spot: 0.034 nm^2
neglected: variance scatter of one edge: 0.134 nm^2
edges for bias to equal scatter of mean: 1.1
OK
```
